# Why Ferroelectric Stripes Are Generally Finer Than Magnetic Stripes: verification in Python

```python
"""Stripe width w in a plate of thickness d: w^2 = G * delta * d,
for an end pattern that keeps its shape as the stripes widen.
Claim: ferroelectric G = sqrt(3)*sqrt(chi_a/chi_c), delta = xi;
uniaxial magnet G >= max(8, 4 pi^3 Q/(7 zeta(3))), delta = Delta.
xi, Delta: lengths in the wall profile tanh(x/delta).
chi_a, chi_c: transverse and axial susceptibilities; r = chi_a/chi_c.
Q = K/Kd, K anisotropy density, Kd = mu0 Ms^2/2 stray-field density.
Ferroelectric densities are in units of a P0^2, a = 1/(2 eps0 chi_c).
The flux function psi gives P/P0 = (-psi_z, psi_x), free of charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.optimize import minimize, minimize_scalar
from scipy.special import zeta

# ---------- wall profiles and energies from their field equations ----------
x_half = np.linspace(0, 10, 401)
x_fine = np.linspace(0, 10, 8001)

fe_wall = solve_bvp(
    lambda x, y: np.vstack([y[1], -2 * y[0] * (1 - y[0]**2)]),
    lambda left, right: np.array([left[0], right[0] - 1]),
    x_half, np.vstack([1 - np.exp(-x_half), np.exp(-x_half)]),
    tol=1e-7, max_nodes=20000)
assert fe_wall.success
p, slope = fe_wall.sol(x_fine)
fe_wall_energy = 2 * trapezoid((1 - p**2)**2 / 4 + slope**2 / 4, x_fine)
assert abs(fe_wall_energy - 2 / 3) < 1e-4
assert np.max(np.abs(p - np.tanh(x_fine))) < 1e-4

mag_wall = solve_bvp(
    lambda x, y: np.vstack([y[1], np.sin(y[0]) * np.cos(y[0])]),
    lambda left, right: np.array([left[0] - np.pi / 2, right[0]]),
    x_half, np.vstack([np.pi / 2 * np.exp(-x_half),
                       -np.pi / 2 * np.exp(-x_half)]),
    tol=1e-7, max_nodes=20000)
assert mag_wall.success
angle, turn = mag_wall.sol(x_fine)
mag_wall_energy = 2 * trapezoid(turn**2 + np.sin(angle)**2, x_fine)
assert abs(mag_wall_energy - 4) < 1e-3
assert np.max(np.abs(np.cos(angle) - np.tanh(x_fine))) < 1e-3

# ---------- open magnetic ends: direct interaction of surface charges ------
# Width w = 1; the square-wave correlation is 1-2u for 0<u<1.
stray_integral = quad(
    lambda u: -(1 - 2 * u) * np.log(2 * np.sin(np.pi * u / 2))
    / (2 * np.pi), 0, 1, epsabs=1e-11)[0]
open_end = 4 * stray_integral              # both surfaces, units Kd*w
assert abs(open_end - 7 * zeta(3) / np.pi**3) < 1e-8
open_G_per_Q = mag_wall_energy / open_end

# ---------- closed magnetic ends: differentiate the flux function ----------
grid = 800
xc = (np.arange(grid) + 0.5) / grid - 0.5
zc = (np.arange(grid) + 0.5) / grid
psi = np.minimum(0.5 - np.abs(xc)[None, :], zc[:, None])
psi_z, psi_x = np.gradient(psi, 1 / grid, 1 / grid)
assert abs(np.mean(psi_z**2 + psi_x**2) - 1) < 0.01
closed_end = 2 * np.mean(psi_z**2)         # both surfaces, units K*w
assert abs(closed_end - 0.5) < 0.005       # grid error at the kinks
closed_G = 4 / 0.5
assert abs(mag_wall_energy / closed_end - closed_G) < 0.1

# ---------- ferroelectric plate: relax the two-dimensional field -----------
N_MODES, N_X, N_Z = 14, 40, 60


def relaxed_energy(w, d, r, held):
    """Energy per plate area; lengths in xi, energy density in a*P0^2.

    held=True: the lateral pattern is tanh at every depth and only its
    amplitude relaxes. held=False: every lateral harmonic relaxes freely.
    """
    k = (2 * np.arange(N_MODES) + 1) * np.pi / w
    x = (np.arange(N_X) + 0.5) * w / (2 * N_X)
    sines = np.sin(np.outer(k, x))
    dz = d / (2 * N_Z)
    z = dz * np.arange(1, N_Z + 1)
    weight = np.ones(N_Z)
    weight[-1] = 0.5
    scale = 1 / np.sqrt(1 + k**2 / 4 + 2 / (r * k**2 * dz**2))
    zero = np.zeros((1, N_MODES))
    pattern = 2 * sines @ np.tanh(x) / N_X
    depth_profile = np.tanh(np.sqrt(3 * r) * z / w)

    def energy_and_gradient(v):
        if held:
            amp = np.outer(v, pattern)
        else:
            amp = v.reshape(N_Z, N_MODES) * scale
        pol = amp @ sines
        local = np.mean((1 - pol**2)**2, axis=1) / 4
        local += np.sum(amp**2 * k**2, axis=1) / 8
        dif = np.diff(np.vstack([zero, amp]), axis=0) / dz
        bend = dz * np.sum(dif**2 / (2 * r * k**2))
        energy = 2 * (dz * (0.125 + weight @ local) + bend)
        grad = (-(1 - pol**2) * pol) @ sines.T / N_X + amp * k**2 / 4
        grad *= dz * weight[:, None]
        flux = dif / (r * k**2)
        grad += flux - np.vstack([flux[1:], zero])
        if held:
            return energy, 2 * grad @ pattern
        return energy, (2 * grad * scale).ravel()

    if held:
        start = depth_profile
    else:
        start = (np.outer(depth_profile, pattern) / scale).ravel()
    result = minimize(energy_and_gradient, start, jac=True,
                      method="L-BFGS-B",
                      options=dict(maxiter=3000, ftol=1e-11, gtol=1e-6))
    return result.fun


def relaxed_width(d, r, held):
    guess = np.sqrt(np.sqrt(3 * r) * d)
    result = minimize_scalar(lambda w: relaxed_energy(w, d, r, held),
                             bounds=(0.7 * guess, 1.5 * guess),
                             method="bounded", options=dict(xatol=0.02))
    return result.x


cases = [(50, 1), (150, 1), (50, 3)]       # (thickness/xi, chi_a/chi_c)
formula_w = np.array([np.sqrt(np.sqrt(3 * r) * d) for d, r in cases])
held_w = np.array([relaxed_width(d, r, True) for d, r in cases])
free_w = np.array([relaxed_width(d, r, False) for d, r in cases])
held_exponent, held_aniso = np.log(held_w[1:] / held_w[0]) / np.log(3)
free_exponent, free_aniso = np.log(free_w[1:] / free_w[0]) / np.log(3)
held_ratio = held_w / formula_w
free_ratio = free_w / formula_w
# Tolerances allow for corrections of higher order in xi/w.
assert abs(held_exponent - 0.5) < 0.06
assert abs(held_aniso - 0.25) < 0.04
# The formula uses one lateral pattern; the free field may improve on it.
for ratios in (held_ratio, free_ratio):
    assert np.all(ratios > 0.9) and np.all(ratios < 1.25)
assert free_exponent > held_exponent
# End energy gained by freeing the pattern, at the same stripe width.
end_gain = []
for (d_case, r_case), w_case in zip(cases[:2], held_w[:2]):
    fixed = relaxed_energy(w_case, d_case, r_case, True)
    free = relaxed_energy(w_case, d_case, r_case, False)
    assert free < fixed
    end_gain.append((fixed - free) / (fixed - 2 / 3 * d_case / w_case))

# ---------- surface branching: one needle inserted in each domain ----------
# Needle width t grows from 0 to w/3 over a depth l; here w = l = 1.
s = np.linspace(0, 1, 801)[:, None]
xn = ((np.arange(1200) + 0.5) / 1200)[None, :]
t = s / 3
needle = np.where(xn < (1 - t) / 2, xn - 0.5 + t,
                  np.where(xn < (1 + t) / 2, 0.5 - xn, xn - 0.5 - t))
tilt = np.mean(np.gradient(needle, s[:, 0], axis=0)**2)
assert abs(tilt - 5 / 54) < 0.001
fe_end_one = 1 / (3 * np.sqrt(3))          # one surface, r = 1
fe_branch = (2 * np.sqrt(2 * (2 / 3) * tilt) / (2 / 3 * fe_end_one))**2
mag_branch = (2 * np.sqrt(2 * 4 * tilt) / (2 / 3 * 0.25))**2
assert abs(fe_branch - 30) < 0.5

# ---------- worked example: rough typical room-temperature inputs ----------
d = 100e-9
P0, chi_c, chi_a, xi = 0.75, 70.0, 120.0, 0.30e-9   # lead titanate regime
Ms, K, A = 1.4e6, 5.0e5, 3.0e-11                  # hcp cobalt regime
gap_eV, cell, temperature = 3.5, 0.40e-9, 300.0

r = chi_a / chi_c
density = P0**2 / (2 * const.epsilon_0 * chi_c)
sigma_fe = 2 / 3 * density * xi
end_fe = 2 * fe_end_one * density / np.sqrt(r)
G_fe = np.sqrt(3 * r)
w_fe = np.sqrt(G_fe * xi * d)
assert abs(w_fe / np.sqrt(sigma_fe * d / end_fe) - 1) < 1e-10

Delta = np.sqrt(A / K)
Kd = const.mu_0 * Ms**2 / 2
Q = K / Kd
sigma_mag = 4 * np.sqrt(A * K)
end_mag = min(K / 2, open_end * Kd)
G_mag = max(closed_G, open_G_per_Q * Q)
w_mag = np.sqrt(G_mag * Delta * d)
assert abs(w_mag / np.sqrt(sigma_mag * d / end_mag) - 1) < 1e-3

thickness_factor = np.sqrt(Delta / xi)
prefactor_factor = np.sqrt(G_mag / G_fe)
assert w_mag > w_fe and sigma_fe > sigma_mag
assert thickness_factor > prefactor_factor
Q_equal = G_fe * Delta / xi / open_G_per_Q

leak = 1 / np.sqrt((1 + chi_a) * (1 + chi_c))
swing = w_fe / 4 * np.sqrt(3 * r) * P0 / (const.epsilon_0 * chi_a)
transverse_peak = np.sqrt(3 * r) / 2
cell_wall_eV = sigma_fe * cell**2 / const.e
thermal_eV = const.k * temperature / const.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("TESTS OF THE MODEL")
show("Ferroelectric wall energy / (a P0^2 xi)", fe_wall_energy)
show("Magnetic wall energy / (K Delta)", mag_wall_energy)
show("Open magnetic end coefficient / Kd", open_end)
show("Closed magnetic end coefficient / K", closed_end)
show("Open magnetic G divided by Q", open_G_per_Q)
show("Held pattern, w / formula, d = 50 xi", held_ratio[0])
show("Held pattern, w / formula, d = 150 xi", held_ratio[1])
show("Free pattern, w / formula, d = 50 xi", free_ratio[0])
show("Free pattern, w / formula, d = 150 xi", free_ratio[1])
show("Held pattern, thickness exponent", held_exponent)
show("Free pattern, thickness exponent", free_exponent)
show("Held pattern, anisotropy exponent", held_aniso)
show("Free pattern, anisotropy exponent", free_aniso)
show("End energy gained by freeing, d = 50 xi", 100 * end_gain[0], "%", 3)
show("End energy gained by freeing, d = 150 xi", 100 * end_gain[1], "%", 3)
print("INPUTS (rough typical values)")
show("Plate thickness", d * 1e9, "nm")
show("Ferroelectric polarization", P0 * 100, "uC/cm2")
show("Axial susceptibility", chi_c)
show("Transverse susceptibility", chi_a)
show("Ferroelectric wall length xi", xi * 1e9, "nm")
show("Cobalt magnetization", Ms / 1000, "kA/m")
show("Cobalt anisotropy", K / 1000, "kJ/m3")
show("Cobalt exchange stiffness", A * 1e12, "pJ/m")
print("RESULTS")
show("Magnetic wall length Delta", Delta * 1e9, "nm")
show("Magnetic Q", Q)
show("Ferroelectric wall energy", sigma_fe * 1000, "mJ/m2")
show("Magnetic wall energy", sigma_mag * 1000, "mJ/m2")
show("Ferroelectric end coefficient", end_fe / 1e6, "MJ/m3")
show("Magnetic end coefficient", end_mag / 1e6, "MJ/m3")
show("Ferroelectric G", G_fe)
show("Magnetic G", G_mag)
show("Ferroelectric stripe width", w_fe * 1e9, "nm")
show("Magnetic stripe width", w_mag * 1e9, "nm")
show("Width ratio, magnetic/ferroelectric", w_mag / w_fe)
show("Factor from wall thickness", thickness_factor)
show("Factor from prefactor G", prefactor_factor)
show("Q at equal factors, only for plates with d >> w", Q_equal)
print("NEGLECTED EFFECTS")
show("Ferroelectric w/xi", w_fe / xi)
show("Ferroelectric w/xi where one trial needle pays", fe_branch)
show("Magnetic w/Delta", w_mag / Delta)
show("Magnetic w/Delta where one trial needle pays", mag_branch)
show("Magnetic w/d", w_mag / d)
show("Outside-field leakage, relative size", leak, digits=2)
show("Swing along surface, trial field (not curl-free)", swing, "V", 3)
show("Band gap, rough input", gap_eV, "eV", 2)
show("Peak transverse P / P0, fixed pattern", transverse_peak, digits=3)
show("Change of formula w if chi_a doubles, factor", 2**0.25, digits=3)
show("Full wall thickness 2 xi / lattice cell", 2 * xi / cell, digits=2)
show("Wall energy per cell area", cell_wall_eV, "eV", 2)
show("Thermal energy at 300 K", thermal_eV, "eV", 2)
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS OF THE MODEL
Ferroelectric wall energy / (a P0^2 xi): 0.6667
Magnetic wall energy / (K Delta): 4
Open magnetic end coefficient / Kd: 0.2714
Closed magnetic end coefficient / K: 0.4994
Open magnetic G divided by Q: 14.74
Held pattern, w / formula, d = 50 xi: 0.979
Held pattern, w / formula, d = 150 xi: 0.9912
Free pattern, w / formula, d = 50 xi: 0.9878
Free pattern, w / formula, d = 150 xi: 1.078
Held pattern, thickness exponent: 0.5113
Free pattern, thickness exponent: 0.5799
Held pattern, anisotropy exponent: 0.2567
Free pattern, anisotropy exponent: 0.2708
End energy gained by freeing, d = 50 xi: 0.26 %
End energy gained by freeing, d = 150 xi: 2.67 %
INPUTS (rough typical values)
Plate thickness: 100 nm
Ferroelectric polarization: 75 uC/cm2
Axial susceptibility: 70
Transverse susceptibility: 120
Ferroelectric wall length xi: 0.3 nm
Cobalt magnetization: 1400 kA/m
Cobalt anisotropy: 500 kJ/m3
Cobalt exchange stiffness: 30 pJ/m
RESULTS
Magnetic wall length Delta: 7.746 nm
Magnetic Q: 0.406
Ferroelectric wall energy: 90.76 mJ/m2
Magnetic wall energy: 15.49 mJ/m2
Ferroelectric end coefficient: 133.4 MJ/m3
Magnetic end coefficient: 0.25 MJ/m3
Ferroelectric G: 2.268
Magnetic G: 8
Ferroelectric stripe width: 8.248 nm
Magnetic stripe width: 78.72 nm
Width ratio, magnetic/ferroelectric: 9.544
Factor from wall thickness: 5.081
Factor from prefactor G: 1.878
Q at equal factors, only for plates with d >> w: 3.973
NEGLECTED EFFECTS
Ferroelectric w/xi: 27.49
Ferroelectric w/xi where one trial needle pays: 30
Magnetic w/Delta: 10.16
Magnetic w/Delta where one trial needle pays: 106.7
Magnetic w/d: 0.7872
Outside-field leakage, relative size: 0.011
Swing along surface, trial field (not curl-free): 3.3 V
Band gap, rough input: 3.5 eV
Peak transverse P / P0, fixed pattern: 1.13
Change of formula w if chi_a doubles, factor: 1.19
Full wall thickness 2 xi / lattice cell: 1.5
Wall energy per cell area: 0.091 eV
Thermal energy at 300 K: 0.026 eV
ALL CHECKS PASSED
```
